# PBE correlation from three limits and the choices that complete them: a program that tests the result

```python
"""
PBE correlation: H = g*phi^3*log(1 + M*G(y)), g = (1-log 2)/pi^2,
M = exp(-eps_c/(g*phi^3)) - 1, y = (beta/g)*t^2/M = A*t^2,
G(y) = (y+y^2)/(1+y+y^2).  Hartree atomic units.
eps_c: uniform-gas correlation energy per electron (PW92); rs: Wigner radius;
zeta: spin polarization; phi = ((1+zeta)^(2/3)+(1-zeta)^(2/3))/2;
t = |grad n|/(2*phi*ks*n), ks^2 = 4*kF/pi; s = |grad n|/(2*kF*n).
Tests: the small-t, large-t and high-density limits, the origin of the
logarithm, nonuniqueness of H, and agreement with the libxc implementation.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, dft

PI = np.pi
GAMMA = (1 - np.log(2)) / PI**2
BETA = 0.06672455060314922          # defining input of the functional
T2_FACTOR = PI / 4 * (9 * PI / 4)**(1 / 3)   # t^2 = factor*s^2/(phi^2*rs)
HARTREE_EV = physical_constants['Hartree energy in eV'][0]
# Logarithmic coefficients of PW92: unpolarized, polarized, spin stiffness
EXACT_LOGS = (GAMMA, GAMMA / 2, 1 / (6 * PI**2))
ROUNDED_LOGS = (0.0310907, 0.01554535, 0.0168869)   # as used inside libxc


def pw92(rs, zeta, logs=EXACT_LOGS):
    def branch(a, a1, b1, b2, b3, b4):
        root = np.sqrt(rs)
        den = 2 * a * (b1 * root + b2 * rs + b3 * rs * root + b4 * rs**2)
        return -2 * a * (1 + a1 * rs) * np.log1p(1 / den)
    e0 = branch(logs[0], 0.21370, 7.5957, 3.5876, 1.6382, 0.49294)
    e1 = branch(logs[1], 0.20548, 14.1189, 6.1977, 3.3662, 0.62517)
    minus_stiffness = branch(logs[2], 0.11125, 10.357, 3.6231,
                             0.88026, 0.49671)
    width = 2**(4 / 3) - 2
    f = ((1 + zeta)**(4 / 3) + (1 - zeta)**(4 / 3) - 2) / width
    curvature = 8 / (9 * width)
    return (e0 - minus_stiffness * f / curvature * (1 - zeta**4)
            + (e1 - e0) * f * zeta**4)


def phi_cubed(zeta):
    return (((1 + zeta)**(2 / 3) + (1 - zeta)**(2 / 3)) / 2)**3


def shape_pbe(y):
    return (y + y**2) / (1 + y + y**2)


def shape_simple(y):
    return y / (1 + y)


def gga_terms(rs, zeta, t, shape=shape_pbe, prefactor=GAMMA, logs=EXACT_LOGS):
    eps = pw92(rs, zeta, logs)
    p3 = phi_cubed(zeta)
    m = np.expm1(-eps / (prefactor * p3))
    y = BETA / prefactor * t**2 / m
    return eps, m, y, prefactor * p3 * np.log1p(m * shape(y))


def total_at_s(rs, zeta, s2, prefactor=GAMMA):
    t = np.sqrt(T2_FACTOR * s2 / (phi_cubed(zeta)**(2 / 3) * rs))
    eps, _, _, h = gga_terms(rs, zeta, t, prefactor=prefactor)
    return eps + h


# Logarithm of the uniform gas from the small-wavevector ring sum
node, weight = np.polynomial.legendre.leggauss(400)
theta = PI / 4 * (node + 1)
freq = np.tan(theta)
freq_weight = PI / 4 * weight * (1 + freq**2)


def ring_response(zeta):
    xs = ((1 + zeta)**(1 / 3), (1 - zeta)**(1 / 3))
    return 0.5 * sum(x - freq * np.arctan2(x, freq) for x in xs)


def log_coefficient(zeta):
    return 3 / PI**3 * np.sum(freq_weight * ring_response(zeta)**2)


def ring_energy(rs, zeta):
    kf = (9 * PI / 4)**(1 / 3) / rs
    b = 4 / (PI * kf) * ring_response(zeta)
    q_integral = 0.25 * (np.log1p(b) - b) - 0.25 * b**2 * np.log((1 + b) / b)
    return 3 * kf**2 / (4 * PI) * np.sum(freq_weight * q_integral)


ring_slopes = {}
for zeta in (0.0, 0.5, 1.0):
    ring_slopes[zeta] = (ring_energy(1e-4, zeta)
                         - ring_energy(1e-5, zeta)) / np.log(10)
    assert abs(ring_slopes[zeta] / log_coefficient(zeta) - 1) < 1e-3
assert abs(log_coefficient(0.0) / GAMMA - 1) < 1e-6
assert abs(log_coefficient(1.0) / (GAMMA / 2) - 1) < 1e-6
zeta_grid = np.linspace(0, 1, 201)
mismatch = np.array([log_coefficient(z) / (GAMMA * phi_cubed(z)) - 1
                     for z in zeta_grid])

# Within this rational form, G -> 1 at large y and two smoothness choices
# fix a, b and c; other forms of G can meet the same conditions
a, b, c, y, z = sp.symbols('a b c y z', positive=True)
rational = (1 + a * y) / (1 + b * y + c * y**2)
far = sp.cancel(rational.subs(y, 1 / z) / z)
solution = sp.solve([sp.diff(rational, y).subs(y, 0), far.subs(z, 0) - 1,
                     sp.diff(far, z).subs(z, 0)], [a, b, c], dict=True)
assert solution == [{a: 1, b: 1, c: 1}]

# Small-t and large-t limits, for PBE and for the simpler shape
for rs in (0.5, 2.0, 10.0):
    for zeta in (0.0, 0.6, 1.0):
        p3 = phi_cubed(zeta)
        for shape in (shape_pbe, shape_simple):
            h_small = gga_terms(rs, zeta, 1e-3, shape)[3]
            assert abs(h_small / (p3 * BETA * 1e-6) - 1) < 1e-4
            _, m, _, _ = gga_terms(rs, zeta, 1.0, shape)
            t_far = np.sqrt(1e4 * m * GAMMA / BETA)
            eps, _, _, h = gga_terms(rs, zeta, t_far, shape)
            assert abs(eps + h) < 1e-3 * abs(eps)
        h = gga_terms(rs, zeta, 0.02)[3]
        quartic = (h / p3 - BETA * 0.02**2) / 0.02**4
        assert abs(quartic / (-BETA**2 / (2 * GAMMA)) - 1) < 0.01
        t_far = np.sqrt(100 * m * GAMMA / BETA)
        eps, m, y_far, h = gga_terms(rs, zeta, t_far)
        tail = -GAMMA * p3 * m / ((1 + m) * y_far**2)
        assert abs((eps + h) / tail - 1) < 0.02    # next term is of order 1/y

# Derived formula against libxc at random spin-polarized points; both sides
# must share the same rounded uniform-gas coefficients
rng = np.random.default_rng(4)
rs_r = 10**rng.uniform(-1, 1, 200)
zeta_r = rng.uniform(-0.95, 0.95, 200)
t_r = 10**rng.uniform(-1.5, 1, 200)
n_r = 3 / (4 * PI * rs_r**3)
ks_r = np.sqrt(4 * (3 * PI**2 * n_r)**(1 / 3) / PI)
grad_r = 2 * phi_cubed(zeta_r)**(1 / 3) * ks_r * n_r * t_r
zero = np.zeros(200)
total_density = np.array([n_r, grad_r, zero, zero])
up, down = total_density * (1 + zeta_r) / 2, total_density * (1 - zeta_r) / 2
library = dft.libxc.eval_xc(',pbe', (up, down), spin=1)[0]
eps, _, _, h = gga_terms(rs_r, zeta_r, t_r, logs=ROUNDED_LOGS)
library_error = np.max(np.abs(eps + h - library))
eps, _, _, h = gga_terms(rs_r, zeta_r, t_r)
exact_logs_shift = np.max(np.abs(eps + h - library))
assert library_error < 1e-8, (library_error, exact_logs_shift)
assert np.all(h >= 0) and np.all(eps + h <= 1e-12)

# Which prefactor of the logarithm gives a finite nonzero limit?
low = (total_at_s(1e-50, 0.0, 1.0, 0.8 * GAMMA)
       - total_at_s(1e-40, 0.0, 1.0, 0.8 * GAMMA)) / np.log(1e10)
assert abs(low / (-0.2 * GAMMA) - 1) < 1e-3
high = total_at_s(1e-20, 0.0, 1.0, 1.25 * GAMMA)
matched = total_at_s(1e-20, 0.0, 1.0)
assert abs(high) < 1e-5 and matched < -1e-3
assert abs(matched - total_at_s(1e-12, 0.0, 1.0)) < 1e-6
pw_slope = (pw92(1e-8, 0.5) - pw92(1e-10, 0.5)) / np.log(100)
residual = (total_at_s(1e-10, 0.5, 1e-3)
            - total_at_s(1e-8, 0.5, 1e-3)) / np.log(100)
assert abs(residual / (GAMMA * phi_cubed(0.5) - pw_slope) - 1) < 0.01

# Exact scaling behaviour: two electrons, one-body part L^2, repulsion L
basis = ([[0, [0.08 * 2.6**k, 1.0]] for k in range(9)]
         + [[1, [0.25 * 2.6**k, 1.0]] for k in range(5)]
         + [[2, [0.40 * 2.6**k, 1.0]] for k in range(3)])
ion = gto.M(atom='H 0 0 0', charge=-1, spin=0, basis={'H': basis}, verbose=0)
level, orb = eigh(ion.intor('int1e_kin') + ion.intor('int1e_nuc'),
                  ion.intor('int1e_ovlp'))
size = len(level)
eri = ion.intor('int2e').reshape((size,) * 4)
eri = np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, orb, orb, orb, orb,
                optimize=True)
pair_repulsion = eri.transpose(0, 2, 1, 3).reshape(size**2, size**2)
pair_level = (level[:, None] + level[None, :]).ravel()
second_order = np.sum(eri[0, 1:, 0, 1:]**2
                      / (2 * level[0] - level[1:, None] - level[None, 1:]))


def two_electron_correlation(lam):
    full = lam * pair_repulsion + np.diag(lam**2 * pair_level)
    exact = eigh(full, eigvals_only=True, subset_by_index=[0, 0])[0]
    vec = np.eye(size)[0]
    for _ in range(60):
        coulomb = lam * np.einsum('ijkl,k,l->ij', eri, vec, vec, optimize=True)
        vec = np.linalg.eigh(np.diag(lam**2 * level) + coulomb)[1][:, 0]
    coulomb = lam * np.einsum('ijkl,k,l->ij', eri, vec, vec, optimize=True)
    return exact - 2 * lam**2 * np.sum(level * vec**2) - vec @ coulomb @ vec


pair_corr = {lam: two_electron_correlation(lam) for lam in (2, 10, 100)}
assert abs(pair_corr[100] - second_order) < 5e-4
assert abs(pair_corr[100] - second_order) < abs(pair_corr[10] - second_order)

# BH density, then uniform scaling of that density
bond = 2.33
mol = gto.M(atom=f'B 0 0 0; H 0 0 {bond}', unit='Bohr', basis='cc-pvtz',
            verbose=0)
mf = dft.RKS(mol)
mf.xc = 'PBE'
mf.kernel()
assert mf.converged
gap = mf.mo_energy[3] - mf.mo_energy[2]
assert gap > 0.01
ao = dft.numint.eval_ao(mol, mf.grids.coords, deriv=1)
rho = dft.numint.eval_rho(mol, ao, mf.make_rdm1(), xctype='GGA')
keep = rho[0] > 1e-10
dens = rho[0][keep]
grad = np.sqrt(np.sum(rho[1:4, keep]**2, axis=0))
vol = mf.grids.weights[keep]
electrons = np.sum(vol * dens)
assert abs(electrons - 6) < 1e-3


def scaled_energies(lam, logs=EXACT_LOGS):
    n, g = lam**3 * dens, lam**4 * grad
    kf = (3 * PI**2 * n)**(1 / 3)
    t = g / (2 * np.sqrt(4 * kf / PI) * n)
    rs = (3 / (4 * PI * n))**(1 / 3)
    eps, _, _, h = gga_terms(rs, 0.0, t, logs=logs)
    h_simple = gga_terms(rs, 0.0, t, shape_simple, logs=logs)[3]
    w = vol * dens
    return np.sum(w * eps), np.sum(w * (eps + h)), np.sum(w * (eps + h_simple))


def limit_energy(n, g, w, shape, chi):
    s2 = (g / (2 * (3 * PI**2 * n)**(1 / 3) * n))**2
    return GAMMA * np.sum(w * n * np.log(shape(chi * s2)))


omega = GAMMA * np.log(1e-10) - pw92(1e-10, 0.0)
chi = BETA / GAMMA * T2_FACTOR * np.exp(-omega / GAMMA)
rs_grid = np.logspace(-8, 8, 4001)
rs_m = rs_grid * np.expm1(-pw92(rs_grid, 0.0) / GAMMA)
chi_min = BETA / GAMMA * T2_FACTOR / np.max(rs_m)
table = {lam: scaled_energies(lam) for lam in (1.0, 10.0, 1e2, 1e3, 1e5, 1e6)}
limit_pbe = limit_energy(dens, grad, vol, shape_pbe, chi)
limit_simple = limit_energy(dens, grad, vol, shape_simple, chi)
bound = limit_energy(dens, grad, vol, shape_pbe, chi_min)
assert abs(table[1e6][1] - limit_pbe) < 2e-5
assert abs(table[1e6][2] - limit_simple) < 2e-5
assert abs(limit_pbe - limit_simple) > 1e-3
assert all(abs(row[1]) <= abs(bound) for row in table.values())
lda_slope = (table[1e6][0] - table[1e5][0]) / np.log(10)
assert abs(lda_slope / (-GAMMA * electrons) - 1) < 1e-3
for lam in (1.0, 10.0, 1e3):
    empty = np.zeros_like(dens)
    scaled = np.array([lam**3 * dens, lam**4 * grad, empty, empty])
    per_electron = dft.libxc.eval_xc(',pbe', scaled, spin=0)[0]
    library_total = np.sum(vol * dens * per_electron)
    own_total = scaled_energies(lam, ROUNDED_LOGS)[1]
    assert abs(library_total - own_total) < 1e-6, (library_total, own_total)

# PBE limit for the hydrogenic two-electron density
radius = 10 * (node + 1)
n_h = 2 * np.exp(-2 * radius) / PI
w_h = 10 * weight * 4 * PI * radius**2
assert abs(np.sum(w_h * n_h) - 2) < 1e-8
limit_h = limit_energy(n_h, 2 * n_h, w_h, shape_pbe, chi)

print(f'gamma = {GAMMA:.6f} hartree; beta = {BETA:.6f} hartree')
print(f'beta/gamma = {BETA / GAMMA:.5f}')
print(f't^4 coefficient -beta^2/(2 gamma) = {-BETA**2 / (2 * GAMMA):.5f} hartree')
for zeta in (0.0, 0.5, 1.0):
    print(f'zeta={zeta:.1f}: ring log coefficient {log_coefficient(zeta):.6f},'
          f' from energy slope {ring_slopes[zeta]:.6f},'
          f' gamma*phi^3 {GAMMA * phi_cubed(zeta):.6f} hartree')
print(f'largest ring mismatch to gamma*phi^3 = {100 * mismatch.max():.2f} %'
      f' at zeta = {zeta_grid[mismatch.argmax()]:.3f}')
print(f'PW92 log coefficient at zeta=0.5 = {pw_slope:.6f} hartree')
print(f'PBE residual slope per ln(lambda), zeta=0.5, s^2=0.001:'
      f' {residual:.6f} hartree')
print(f'prefactor 0.8 gamma: slope per ln(lambda) = {low:.6f} hartree')
print(f'rs=1e-20, s=1: energy per electron, prefactor gamma = {matched:.6f},'
      f' 1.25 gamma = {high:.2e} hartree')
print(f'largest deviation from libxc, rounded coefficients ='
      f' {library_error:.1e} hartree')
print(f'largest deviation from libxc, exact coefficients ='
      f' {exact_logs_shift:.1e} hartree')
eps, m, y_point, h = gga_terms(2.0, 0.0, 1.0)
print('Point: rs = 2 bohr, zeta = 0, t = 1')
print(f'  eps_c = {eps:.6f} hartree; M = {m:.5f}')
print(f'  A = y = {y_point:.5f}; G = {shape_pbe(y_point):.5f}')
print(f'  H = {h:.6f} hartree; eps_c + H = {eps + h:.6f} hartree')
h_alt = gga_terms(2.0, 0.0, 1.0, shape_simple)[3]
print(f'  H with G=y/(1+y) = {h_alt:.6f} hartree')
print(f'omega = {omega:.6f} hartree; chi = {chi:.5f}')
print(f'max of rs*M on grid = {np.max(rs_m):.4f} bohr; chi_min = {chi_min:.5f}')
print('Two electrons, finite spd basis: correlation energy')
for lam, value in pair_corr.items():
    print(f'  lambda = {lam}: {value:.6f} hartree')
print(f'  second-order limit = {second_order:.6f} hartree')
print(f'  PBE limit, hydrogenic density = {limit_h:.6f} hartree')
print(f'BH, PBE/cc-pVTZ: bond = {bond:.2f} bohr; electrons = {electrons:.5f}')
print(f'  orbital gap = {gap:.5f} hartree')
print('  lambda; local; PBE; with G=y/(1+y) (hartree)')
for lam, row in table.items():
    print(f'  {lam:.0f}; {row[0]:.6f}; {row[1]:.6f}; {row[2]:.6f}')
print(f'  local slope per ln(lambda) = {lda_slope:.6f} hartree')
print(f'  -gamma*N = {-GAMMA * electrons:.6f} hartree')
print(f'  PBE limit = {limit_pbe:.6f} hartree = {limit_pbe * HARTREE_EV:.4f} eV')
print(f'  limit with G=y/(1+y) = {limit_simple:.6f} hartree')
print(f'  lambda-independent lower bound = {bound:.6f} hartree')
print('all tests passed')
```

It prints:

```
gamma = 0.031091 hartree; beta = 0.066725 hartree
beta/gamma = 2.14613
t^4 coefficient -beta^2/(2 gamma) = -0.07160 hartree
zeta=0.0: ring log coefficient 0.031091, from energy slope 0.031090, gamma*phi^3 0.031091 hartree
zeta=0.5: ring log coefficient 0.028834, from energy slope 0.028834, gamma*phi^3 0.028390 hartree
zeta=1.0: ring log coefficient 0.015545, from energy slope 0.015545, gamma*phi^3 0.015545 hartree
largest ring mismatch to gamma*phi^3 = 4.43 % at zeta = 0.905
PW92 log coefficient at zeta=0.5 = 0.028849 hartree
PBE residual slope per ln(lambda), zeta=0.5, s^2=0.001: -0.000459 hartree
prefactor 0.8 gamma: slope per ln(lambda) = -0.006218 hartree
rs=1e-20, s=1: energy per electron, prefactor gamma = -0.018359, 1.25 gamma = -6.40e-10 hartree
largest deviation from libxc, rounded coefficients = 9.7e-17 hartree
largest deviation from libxc, exact coefficients = 1.8e-08 hartree
Point: rs = 2 bohr, zeta = 0, t = 1
  eps_c = -0.044759 hartree; M = 3.21919
  A = y = 0.66667; G = 0.52632
  H = 0.030815 hartree; eps_c + H = -0.013944 hartree
  H with G=y/(1+y) = 0.025729 hartree
omega = 0.046643 hartree; chi = 0.72163
max of rs*M on grid = 13.9391 bohr; chi_min = 0.23207
Two electrons, finite spd basis: correlation energy
  lambda = 2: -0.039914 hartree
  lambda = 10: -0.043563 hartree
  lambda = 100: -0.044306 hartree
  second-order limit = -0.044388 hartree
  PBE limit, hydrogenic density = -0.047895 hartree
BH, PBE/cc-pVTZ: bond = 2.33 bohr; electrons = 6.00000
  orbital gap = 0.07484 hartree
  lambda; local; PBE; with G=y/(1+y) (hartree)
  1; -0.348771; -0.146771; -0.170507
  10; -0.704399; -0.175557; -0.212011
  100; -1.116013; -0.178116; -0.217424
  1000; -1.542446; -0.177883; -0.217533
  100000; -2.401006; -0.177770; -0.217460
  1000000; -2.830533; -0.177767; -0.217458
  local slope per ln(lambda) = -0.186541 hartree
  -gamma*N = -0.186544 hartree
  PBE limit = -0.177767 hartree = -4.8373 eV
  limit with G=y/(1+y) = -0.217458 hartree
  lambda-independent lower bound = -0.343450 hartree
all tests passed
```
